# The exchange-correlation force in a moving basis on a moving grid

When basis functions and integration points are attached to the nuclei, displacing a nucleus at fixed density matrix changes the exchange-correlation (XC) energy in three ways: the basis functions move, the points move, and the integration weights change. We derive each contribution, show that together they give zero net force, and evaluate them for a model of the process gas H₂.

## 1. Premises and conventions

We use Hartree atomic units, with lengths in bohr ($a_0$) and energies in hartree ($E_h$). Nucleus $A$ sits at $\mathbf R_A$, and the force on it is minus the gradient of the energy with respect to $\mathbf R_A$. The operator $\nabla$ acts on the electron coordinate $\mathbf r$, and $\partial_i$ is its Cartesian component $i$. The results hold under four premises.

**Basis.** Each basis function is real, twice continuously differentiable, and carried rigidly by one nucleus. For a function on $A$, written $\mu\in A$, we have $\phi_\mu(\mathbf r)=\chi_\mu(\mathbf r-\mathbf R_A)$ with a fixed shape $\chi_\mu$.

**Density.** The system is finite and has closed shells. Its density matrix $P$ is real and symmetric and includes both spins:

$$n(\mathbf r)=\sum_{\mu\nu}P_{\mu\nu}\,\phi_\mu(\mathbf r)\,\phi_\nu(\mathbf r). \tag{1}$$

**Functional.** The XC energy has the semilocal form

$$E_{xc}=\int f(n,\sigma)\,d^3r,\qquad \sigma=\nabla n\cdot\nabla n. \tag{2}$$

The energy per volume $f$ has no explicit dependence on position. Its derivatives $f_n=\partial f/\partial n$ and $f_\sigma=\partial f/\partial\sigma$ are continuous at the values that occur. Equation (2) is a generalized gradient approximation, and the local density approximation (LDA) is the case $f_\sigma=0$. The integrands decay fast enough for us to differentiate under the integral and to drop surface terms.

**Grid.** Each integration point is carried rigidly by one nucleus, its owner. The number of points and the orientation of each atomic grid stay fixed. The nuclei are distinct, and no point lies on a nucleus.

## 2. Why the density matrix can be held fixed

The total energy $E(P,\mathbf R)$ depends on the nuclear positions directly and through $P=2\sum_k c_kc_k^{T}$, where $c_k$ is the coefficient vector of occupied orbital $k$. Define the overlap matrix $S_{\mu\nu}=\int\phi_\mu\phi_\nu\,d^3r$ and the Kohn–Sham matrix $K_{\mu\nu}=\partial E/\partial P_{\mu\nu}$. At self-consistency,

$$Kc_k=\varepsilon_kSc_k,\qquad c_k^{T}Sc_k=1.$$

Let a prime denote the derivative with respect to one nuclear coordinate, and take the $c_k$ to be differentiable. The change of $P$ contributes to $E'$ the amount

$$\sum_{\mu\nu}K_{\mu\nu}P'_{\mu\nu}=4\sum_k (c_k')^{T}Kc_k=4\sum_k\varepsilon_k\,(c_k')^{T}Sc_k.$$

Differentiating the normalization gives $2(c_k')^{T}Sc_k=-c_k^{T}S'c_k$, which eliminates $c_k'$. Therefore

$$E'=E'\big|_P-\sum_{\mu\nu}W_{\mu\nu}S'_{\mu\nu},\qquad W=2\sum_k\varepsilon_kc_kc_k^{T}. \tag{3}$$

The response of $P$ is thus contained in the overlap term. This step requires $K$ to be the derivative of the same energy whose gradient we take, evaluated on the same grid.

We define the XC force $\mathbf F_A^{xc}$ as the XC part of the first term of (3), with its sign reversed. From here on, $P$ is fixed in every derivative.

## 3. The moving basis

The symbol $\partial/\partial R_{Ai}$ denotes a derivative at fixed $\mathbf r$. A function on $A$ depends on $\mathbf r-\mathbf R_A$, so

$$\frac{\partial\phi_\mu}{\partial R_{Ai}}=-\partial_i\phi_\mu\quad(\mu\in A),$$

and the derivative is zero for functions on other nuclei. Applying the product rule to (1) gives two sums, which are equal because $P$ is symmetric:

$$\frac{\partial n}{\partial R_{Ai}}=-2\sum_{\mu\in A}\sum_\nu P_{\mu\nu}\,\phi_\nu\,\partial_i\phi_\mu. \tag{4}$$

The index $\nu$ runs over all functions, including those on $A$. Derivatives with respect to $\mathbf r$ and $\mathbf R_A$ commute, so

$$\frac{\partial\sigma}{\partial R_{Ai}}=2\,\nabla n\cdot\nabla\frac{\partial n}{\partial R_{Ai}}. \tag{5}$$

Write $h_{Ai}=\partial f/\partial R_{Ai}$ for the local change of the energy density. The chain rule, with (4) and (5), gives

$$h_{Ai}=-2\sum_{\mu\in A}\sum_\nu P_{\mu\nu}\Big[f_n\,\phi_\nu\,\partial_i\phi_\mu+2f_\sigma\,\nabla n\cdot\nabla\big(\phi_\nu\,\partial_i\phi_\mu\big)\Big]. \tag{6}$$

The last factor expands to $\nabla\phi_\nu\,\partial_i\phi_\mu+\phi_\nu\nabla\partial_i\phi_\mu$, so a gradient-dependent functional needs second derivatives of the basis functions. Collecting the three components in a vector $\mathbf h_A$, we obtain the gradient of the integral (2):

$$\frac{dE_{xc}}{d\mathbf R_A}=\int\mathbf h_A\,d^3r. \tag{7}$$

Now sum (4) over all nuclei. The index $\mu$ then covers the whole basis, and the result is $-\partial_in$. By (5), the corresponding sum for $\sigma$ is $-\partial_i\sigma$. At every point, therefore,

$$\sum_A\mathbf h_A=-f_n\nabla n-f_\sigma\nabla\sigma=-\nabla f. \tag{8}$$

The integral of $\nabla f$ is a surface term and vanishes. The gradients (7) thus add up to zero.

## 4. The moving grid

Split space among the nuclei with partition functions $p_B(\mathbf r;\mathbf R)$ that satisfy $\sum_Bp_B=1$ and are unchanged when $\mathbf r$ and all nuclei are translated together. Then $E_{xc}=\sum_B\int p_Bf\,d^3r$.

Evaluate the integral for $B$ with a rule centred on $B$, having constant offsets $\mathbf x_g$ and constant weights $u_g$. With $g\in B$ meaning that $B$ owns point $g$, the quadrature energy is

$$Q=\sum_gw_g\,f(\mathbf r_g),\qquad \mathbf r_g=\mathbf R_B+\mathbf x_g,\qquad w_g=u_g\,p_B(\mathbf r_g;\mathbf R)\quad(g\in B). \tag{9}$$

The symbol $d/d\mathbf R_A$ applied to a grid quantity follows the point as it moves. Point $g\in B$ moves with nucleus $A$ when $A=B$ and otherwise stays in place. With the Kronecker symbol $\delta_{AB}$, the chain rule gives

$$\frac{d f(\mathbf r_g)}{d\mathbf R_A}=\big[\mathbf h_A+\delta_{AB}\nabla f\big]_{\mathbf r_g},\qquad 
\frac{dw_g}{d\mathbf R_A}=u_g\Big[\frac{\partial p_B}{\partial\mathbf R_A}+\delta_{AB}\nabla p_B\Big]_{\mathbf r_g}. \tag{10}$$

The product rule applied to (9) now yields the main result:

$$\boxed{\;-\mathbf F_A^{xc}=\frac{dQ}{d\mathbf R_A}=\underbrace{\sum_gw_g\,\mathbf h_A(\mathbf r_g)}_{\text{basis}}+\underbrace{\sum_{g\in A}w_g\,\nabla f(\mathbf r_g)}_{\text{point motion}}+\underbrace{\sum_g\frac{dw_g}{d\mathbf R_A}\,f(\mathbf r_g)}_{\text{weight}}\;} \tag{11}$$

The basis term is the quadrature of (7). The point-motion term runs over the points of $A$, while the other two run over the whole grid. No step assumed a fine grid, so (11) is the derivative of $Q$ for any number of points.

## 5. The weight derivatives

Translation invariance of $p_B$ means $\nabla p_B+\sum_A\partial p_B/\partial\mathbf R_A=0$. Inserting this in (10) gives, for each point,

$$\sum_A\frac{dw_g}{d\mathbf R_A}=0,\qquad\text{so}\qquad\frac{dw_g}{d\mathbf R_B}=-\sum_{A\ne B}\frac{dw_g}{d\mathbf R_A}\quad(g\in B). \tag{12}$$

It is therefore enough to differentiate with respect to the nuclei that do not own the point.

For explicit formulas we choose a Becke partition with a cubic switching function. With $d_B=|\mathbf r-\mathbf R_B|$ and $R_{BC}=|\mathbf R_B-\mathbf R_C|$, define

$$\xi_{BC}=\frac{d_B-d_C}{R_{BC}},\qquad s(\xi)=\tfrac12-\tfrac34\xi+\tfrac14\xi^3,$$

$$v_B=\prod_{C\ne B}s(\xi_{BC}),\qquad p_B=\frac{v_B}{\sum_Cv_C}.$$

The triangle inequality confines $\xi_{BC}$ to $[-1,1]$, where $s$ falls from 1 to 0. The denominator of $p_B$ is positive, because every factor in the $v$ of the nearest nucleus is at least $1/2$. The $p_B$ add up to 1 and are built from distances, so they meet both conditions of Section 4.

Introduce the unit vectors $\mathbf e_B=(\mathbf r-\mathbf R_B)/d_B$ and $\mathbf e_{BC}=(\mathbf R_B-\mathbf R_C)/R_{BC}$. Since $\partial d_B/\partial\mathbf R_B=-\mathbf e_B$ and $\partial R_{BC}/\partial\mathbf R_B=\mathbf e_{BC}=-\partial R_{BC}/\partial\mathbf R_C$,

$$\frac{\partial\xi_{BC}}{\partial\mathbf R_B}=-\frac{\mathbf e_B+\xi_{BC}\,\mathbf e_{BC}}{R_{BC}},\qquad\frac{\partial\xi_{BC}}{\partial\mathbf R_C}=\frac{\mathbf e_C+\xi_{BC}\,\mathbf e_{BC}}{R_{BC}}. \tag{13}$$

Other nuclei do not affect $\xi_{BC}$. With $ds/d\xi=-\tfrac34(1-\xi^2)$, the product and quotient rules give

$$\frac{\partial v_B}{\partial\mathbf R_A}=-\frac34\sum_{C\ne B}\big(1-\xi_{BC}^2\big)\frac{\partial\xi_{BC}}{\partial\mathbf R_A}\prod_{D\ne B,C}s(\xi_{BD}),$$

$$\frac{\partial p_B}{\partial\mathbf R_A}=\frac{1}{\sum_Cv_C}\Big[\frac{\partial v_B}{\partial\mathbf R_A}-p_B\sum_C\frac{\partial v_C}{\partial\mathbf R_A}\Big]. \tag{14}$$

For $A\ne B$, multiplying (14) by $u_g$ gives $dw_g/d\mathbf R_A$. Equation (12) supplies the derivative for the owner.

## 6. The net force

Sum each term of (11) over $A$.

- By (8), the basis terms add up to $-\sum_gw_g\nabla f(\mathbf r_g)$. This is the quadrature of an integral that vanishes, so its value is a quadrature error.
- Each point has one owner, so the point-motion terms add up to $+\sum_gw_g\nabla f(\mathbf r_g)$.
- By (12), the weight terms add up to zero.

The first two sums cancel, and on any grid

$$\sum_A\mathbf F_A^{xc}=0. \tag{15}$$

The two grid terms have different roles. Point motion restores the zero net force. The weight term leaves the net force unchanged and is needed to make each individual force the slope of $Q$.

To see how the two are related, replace each atomic sum $\sum_{g\in B}u_g$ by the integral it represents. The point-motion term becomes $\int p_A\nabla f\,d^3r$. In the weight term, the contributions $\partial p_B/\partial\mathbf R_A$ from (10) cancel because $\sum_Bp_B=1$, leaving $\int f\,\nabla p_A\,d^3r$. Together they give

$$\int\big(p_A\nabla f+f\,\nabla p_A\big)\,d^3r=\int\nabla(p_Af)\,d^3r=0.$$

Thus (11) reduces to (7) when the quadratures converge. Keeping one grid term without the other leaves an error $\pm\int f\,\nabla p_A\,d^3r$, which refining the grid does not remove.

## 7. Numerical illustration: H₂ with LDA exchange

**Model.** Place the nuclei on the $z$ axis at $Z_1=0$ and $Z_2=R$, with an assumed separation $R$ of 1.4 bohr. Each carries one normalized s Gaussian,

$$\phi_A=(2\alpha/\pi)^{3/4}\,e^{-\alpha|\mathbf r-\mathbf R_A|^2},$$

with an assumed exponent $\alpha$ of 0.4 bohr⁻². All results below belong to this model.

The overlap is $S_{12}=e^{-\alpha R^2/2}$, equal to 0.6757. Two electrons occupy the bonding orbital $(\phi_1+\phi_2)/\sqrt{2(1+S_{12})}$. All four elements of $P$ then equal $P_0=1/(1+S_{12})$, which is 0.5968, and $n=P_0(\phi_1+\phi_2)^2$. We hold $P_0$ at this value when the nuclei move.

We take Dirac's LDA exchange and omit correlation:

$$f=-\tfrac34(3/\pi)^{1/3}n^{4/3},\qquad f_n=-(3n/\pi)^{1/3},\qquad f_\sigma=0.$$

Since $\partial_z\phi_A=-2\alpha(z-Z_A)\phi_A$, equation (6) becomes

$$h_{Az}=-4\alpha P_0\,(3n/\pi)^{1/3}\,(z-Z_A)\,\phi_A\,(\phi_1+\phi_2).$$

For two atoms, $s(\xi)+s(-\xi)=1$ gives $p_B=s(\xi_{BC})$, where $C$ is the other atom. For a point owned by $B$, equations (12) and (13) give

$$\frac{dw_g}{d\mathbf R_C}=-\frac{dw_g}{d\mathbf R_B}=-\frac{3u_g}{4R}\big(1-\xi_{BC}^2\big)\big(\mathbf e_C+\xi_{BC}\,\mathbf e_{BC}\big).$$

**Grid.** Map the radius as $x=at/(1-t)$, with an assumed scale $a$ of 1 bohr, and take equal steps $t_m=m/(N+1)$ for $m=1,\dots,N$. For the polar angle, use the three-point Gauss–Legendre rule: $\cos\theta_j=0,\pm\sqrt{3/5}$, with weights $\omega_j=8/9,\,5/9,\,5/9$. Four equally spaced azimuths each carry the weight $\pi/2$. The volume element $x^2\,dx\,d\Omega$ then gives

$$x_m=\frac{a\,m}{N+1-m},\qquad u_{mj}=\frac{\pi}{2}\,\omega_j\,\frac{a^3(N+1)\,m^2}{(N+1-m)^4}.$$

The transverse forces cancel among the four azimuths. We assume $N=8$ on atom 1 and $N=6$ on atom 2. The grids are chosen unequal because, with equal grids, mirror symmetry would make each term of (11) sum to zero separately.

**Grid-free reference.** Both $f$ and $h_{Az}$ depend on the distance $\rho$ from the axis through the factor $e^{-8\alpha\rho^2/3}$, whose integral over the plane is $3\pi/(8\alpha)$. Equations (2) and (7) reduce to integrals along the axis:

$$E_x=\frac{3\pi}{8\alpha}\int f\big|_{\rho=0}\,dz,\qquad\frac{dE_x}{dZ_2}=\frac{3\pi}{8\alpha}\int h_{2z}\big|_{\rho=0}\,dz.$$

They give an energy of -0.571386 hartree and a gradient of 0.224179 hartree/bohr. The quadrature energy $Q$ is -0.580417 hartree.

**Results.** The table lists the terms of (11) in hartree/bohr. Its last row is the central difference $[Q(Z_A+\delta)-Q(Z_A-\delta)]/(2\delta)$ with a step $\delta$ of 0.0001 bohr, for which the basis, points and weights are rebuilt at each geometry.

| Contribution to $dQ/dZ_A$ | Atom 1 | Atom 2 | Sum |
|---|---|---|---|
| Basis | -0.221404 | 0.222844 | 0.001440 |
| Point motion | -0.205857 | 0.204418 | -0.001440 |
| Weight | 0.229333 | -0.229333 | 0 |
| Total | -0.197929 | 0.197929 | 0 |
| Central difference | -0.197929 | 0.197929 | 0 |

The basis term alone would exert a net force of −0.0740 eV/Å along $z$ on the isolated molecule. Adding point motion cancels this net force, but the gradient on atom 2 still lacks the weight term of −11.8 eV/Å. With all three terms, the gradients match the central differences and obey (15).

The complete gradient on atom 2 minus the grid-free value is −1.35 eV/Å, which is the slope of the quadrature error $Q-E_x$. The exchange force on atom 2 at fixed $P$ is −10.2 eV/Å along $z$. It points toward atom 1, and the force on atom 1 is equal and opposite.